# Coordinate matrix elements between displaced oscillators of equal frequency: a numerical check

```python
"""
Result under test: two harmonic oscillators of equal mass m and frequency w,
initial minimum at x = 0, final minimum at x = d, S = m w d^2 / (2 hbar):
    <final n | x | initial 0> = -(hbar/(m w d)) (n - S) <final n | initial 0>
For initial level k, the factor n - S becomes n - k - S, and initial 0
becomes initial k in both matrix elements.
The full prefactor -(hbar/(m w d)) (n - S) is also the crossing point of the
two potential curves at resonance.
Internal units: length ell = sqrt(hbar/(m w)), energy hbar w.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gammaln

# Example inputs (rough typical values for a deep level in silicon)
mass_u = 28.085
phonon_meV = 40.0
shift_pm = 20.0
released_meV = 400.0
temperature = 300.0
morse_depth_eV = 3.0

mass = mass_u * const.atomic_mass
quantum = phonon_meV * 1e-3 * const.e
omega = quantum / const.hbar
shift = shift_pm * 1e-12
S_example = mass * omega * shift**2 / (2 * const.hbar)
ell = np.sqrt(const.hbar / (mass * omega))
ell_pm = ell * 1e12
n_res = int(round(released_meV / phonon_meV))
assert abs(n_res * phonon_meV - released_meV) < 1e-9

NMAX = 45
grid = np.linspace(-24, 24, 4801)
step = grid[1] - grid[0]


def oscillator_states(u):
    """Normalized Hermite functions 0..NMAX, built by recurrence."""
    psi = np.zeros((NMAX + 1, u.size))
    psi[0] = np.pi**-0.25 * np.exp(-u**2 / 2)
    psi[1] = np.sqrt(2) * u * psi[0]
    for k in range(1, NMAX):
        psi[k + 1] = (np.sqrt(2 / (k + 1)) * u * psi[k]
                      - np.sqrt(k / (k + 1)) * psi[k - 1])
    return psi


initial = oscillator_states(grid)


def elements(d, weight):
    """Quadrature of <final n | weight(x) | initial k>."""
    final = oscillator_states(grid - d)
    return (final * weight) @ initial.T * step


levels = np.arange(NMAX + 1)
phonon_change = levels[:, None] - levels[None, :]

# Derived formulas against quadrature, for several S and both signs of d
for S in (0.5, 4.0, S_example):
    for sign in (1, -1):
        d = sign * np.sqrt(2 * S)
        g = d / np.sqrt(2)
        O = elements(d, 1.0)
        X = elements(d, grid)
        X2 = elements(d, grid**2)
        from_final = elements(d, grid - d)
        poisson_amp = (-np.sign(g))**levels * np.exp(
            -S / 2 + levels * np.log(abs(g)) - gammaln(levels + 1) / 2)
        assert np.allclose(O[:, 0], poisson_amp, atol=1e-10)
        assert np.allclose(X, -(phonon_change - S) / d * O, atol=1e-9)
        assert np.allclose(from_final[:, 0], -(levels + S) / d * O[:, 0],
                           atol=1e-10)
        square_rule = ((levels - S) / d)**2 + 0.5 * (1 - levels / S)
        assert np.allclose(X2[:, 0], square_rule * O[:, 0], atol=1e-9)
        assert abs(np.sum(X[:, 0]**2) - 0.5) < 1e-9
        assert abs(np.sum(X[:, 0] * O[:, 0])) < 1e-9
        if S == 4.0:
            assert abs(X[4, 0]) < 1e-10 and abs(O[4, 0]) > 0.1

# Limit of vanishing displacement: only n = 1 survives
X_small = elements(1e-6, grid)[:, 0]
assert abs(X_small[1] - np.sqrt(0.5)) < 1e-5
assert np.max(np.abs(np.delete(X_small, 1))) < 1e-5

# Example by quadrature
d_ex = shift / ell
O = elements(d_ex, 1.0)
X = elements(d_ex, grid)
X2 = elements(d_ex, grid**2)
X_final_origin = elements(d_ex, grid - d_ex)
ratio_pm = X[n_res, 0] / O[n_res, 0] * ell_pm


# Crossing of the curves in physical units: x in pm, energy in meV
def curve_gap(x_pm):
    x = x_pm * 1e-12
    stiffness = mass * omega**2
    difference = 0.5 * stiffness * ((x - shift)**2 - x**2)
    return difference / const.e * 1e3 - released_meV


crossing_pm = brentq(curve_gap, -100, 100, xtol=1e-11)
formula_pm = (-(n_res - S_example) * const.hbar
              / (mass * omega * shift) * 1e12)
assert abs(crossing_pm - ratio_pm) < 1e-6
assert abs(formula_pm - ratio_pm) < 1e-6

# Temperature of use: thermal sum at fixed energy release
kT_meV = const.k * temperature / const.e * 1e3
k_init = np.arange(31)
weights = np.exp(-k_init * phonon_meV / kT_meV)
weights /= weights.sum()
terms_X = weights * X[k_init + n_res, k_init]**2
terms_O = weights * O[k_init + n_res, k_init]**2
assert terms_X[-1] < 1e-8 * terms_X.sum()
assert abs(terms_X.sum() / terms_O.sum() * ell_pm**2
           - crossing_pm**2) < 1e-5
thermal_factor = terms_X.sum() / X[n_res, 0]**2

# Grid diagonalization for final curves outside the model
u = np.linspace(-17, 19, 361)
h = u[1] - u[0]
diff = np.subtract.outer(np.arange(u.size), np.arange(u.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**np.abs(diff) / safe**2) / (2 * h**2)
ground = np.pi**-0.25 * np.exp(-u**2 / 2) * np.sqrt(h)
target_energy = n_res + 0.5


def general_final(potential, level):
    """Squared x element relative to the model, and x element / overlap."""
    energy, vec = eigh(kinetic + np.diag(potential),
                       subset_by_index=[0, level])
    assert abs(energy[level] - target_energy) < 1e-6
    overlap = vec[:, level] @ ground
    x_elem = vec[:, level] @ (u * ground)
    return x_elem**2 / X[n_res, 0]**2, x_elem / overlap


same, same_ratio = general_final(0.5 * (u - d_ex)**2, n_res)
assert abs(same - 1) < 1e-7
assert abs(same_ratio * ell_pm - ratio_pm) < 1e-6

frequency_rows = []
for level in (n_res + 1, n_res - 1):
    r = target_energy / (level + 0.5)
    factor, x_ratio = general_final(0.5 * r**2 * (u - d_ex)**2, level)
    cross = brentq(lambda x: 0.5 * r**2 * (x - d_ex)**2
                   - 0.5 * x**2 - n_res, -5, 3)
    # The crossing rule is no longer exact when the frequencies differ
    assert abs(x_ratio - cross) > 1e-3
    frequency_rows.append((level, r * phonon_meV, factor,
                           x_ratio * ell_pm, cross * ell_pm))

depth = morse_depth_eV * 1e3 / phonon_meV
morse_quantum = (2 * depth * (1 - np.sqrt(1 - target_energy / depth))
                 / (n_res + 0.5))
morse_a = morse_quantum / np.sqrt(2 * depth)
morse_factors = []
for side in (1, -1):
    curve = depth * (1 - np.exp(-side * morse_a * (u - d_ex)))**2
    morse_factors.append(general_final(curve, n_res)[0])

print(f"effective mass = {mass_u:.3f} u")
print(f"phonon energy = {phonon_meV:.1f} meV")
print(f"displacement d = {shift_pm:.1f} pm")
print(f"energy released = {released_meV / 1e3:.2f} eV, n = {n_res}")
print(f"Huang-Rhys factor S = {S_example:.4f}")
print(f"relaxation energy S*hbar*omega = {S_example * phonon_meV:.1f} meV")
print(f"zero-point length sqrt(hbar/2m omega) = "
      f"{ell_pm / np.sqrt(2):.3f} pm")
print(f"length hbar/(m omega d) = {ell_pm / d_ex:.4f} pm")
print("n, overlap, x element from initial minimum (pm):")
for n in range(13):
    print(f"  {n:2d}  {O[n, 0]:+.5f}  {X[n, 0] * ell_pm:+.5f}")
print(f"x element / overlap at n={n_res}: {ratio_pm:.4f} pm")
print(f"crossing point of the curves: {crossing_pm:.4f} pm")
print(f"x element from final minimum, n={n_res}: "
      f"{X_final_origin[n_res, 0] * ell_pm:+.5f} pm")
wrong_origin = (X_final_origin[n_res, 0] / X[n_res, 0])**2
print(f"squared element, final/initial origin: {wrong_origin:.2f}")
print(f"sum over n=0..{NMAX} of squared x elements: "
      f"{np.sum(X[:, 0]**2) * ell_pm**2:.3f} pm^2")
print(f"x^2 element / overlap at n={n_res}: "
      f"{X2[n_res, 0] / O[n_res, 0] * ell_pm**2:.2f} pm^2")
print(f"crossing point squared: {crossing_pm**2:.2f} pm^2")
print("Neglected effects: squared x element relative to the model")
print(f"  temperature {temperature:.0f} K (kT = {kT_meV:.2f} meV): "
      f"{thermal_factor:.3f}")
for level, quantum_f, factor, x_ratio, cross in frequency_rows:
    print(f"  final phonon {quantum_f:.2f} meV, level {level}: {factor:.3f}")
    print(f"    x element/overlap {x_ratio:.3f} pm, crossing {cross:.3f} pm")
print(f"  Morse depth {morse_depth_eV:.1f} eV, small-amplitude phonon "
      f"{morse_quantum * phonon_meV:.2f} meV:")
print(f"    initial minimum on steep side: {morse_factors[0]:.3f}")
print(f"    initial minimum on soft side: {morse_factors[1]:.3g}")
print("tests ok")
```

Printed output:

```
effective mass = 28.085 u
phonon energy = 40.0 meV
displacement d = 20.0 pm
energy released = 0.40 eV, n = 10
Huang-Rhys factor S = 5.3749
relaxation energy S*hbar*omega = 215.0 meV
zero-point length sqrt(hbar/2m omega) = 4.313 pm
length hbar/(m omega d) = 1.8605 pm
n, overlap, x element from initial minimum (pm):
   0  +0.06805  +0.68054
   1  -0.15777  -1.28421
   2  +0.25865  +1.62405
   3  -0.34621  -1.52971
   4  +0.40132  +1.02658
   5  -0.41609  -0.29024
   6  +0.39382  -0.45800
   7  -0.34509  +1.04338
   8  +0.28286  -1.38150
   9  -0.21860  +1.47431
  10  +0.16026  -1.37904
  11  -0.11203  +1.17240
  12  +0.07497  -0.92413
x element / overlap at n=10: -8.6049 pm
crossing point of the curves: -8.6049 pm
x element from final minimum, n=10: -4.58426 pm
squared element, final/initial origin: 11.05
sum over n=0..45 of squared x elements: 18.605 pm^2
x^2 element / overlap at n=10: 58.04 pm^2
crossing point squared: 74.05 pm^2
Neglected effects: squared x element relative to the model
  temperature 300 K (kT = 25.85 meV): 1.430
  final phonon 36.52 meV, level 11: 0.502
    x element/overlap -13.002 pm, crossing -13.185 pm
  final phonon 44.21 meV, level 9: 0.931
    x element/overlap -5.145 pm, crossing -5.111 pm
  Morse depth 3.0 eV, small-amplitude phonon 41.51 meV:
    initial minimum on steep side: 0.247
    initial minimum on soft side: 0.137
tests ok
```
